# Top-to-bottom oxide removal in a vertical HF dip

## Problem

A silicon wafer of diameter \(D=300\) mm carries a thermal oxide. It is held vertically, lowered into a bath of dilute hydrofluoric acid, held there, and lifted out again. The bottom edge enters first and leaves last. The entry speed \(v_{\rm in}\) and the exit speed \(v_{\rm out}\) are constant while the wafer crosses the surface. The top edge is submerged for \(t_{\rm h}=120\) s.

The oxide etches at the uniform rate \(R=2.4\) nm/min, or 0.040 nm/s, wherever it is in the bath. It is thick enough not to be etched through, and the liquid level stays fixed. Assume first that etching stops as soon as a point leaves the liquid.

1. How much more oxide is removed at the bottom edge than at the top edge?
2. Which speeds keep this difference below \(\delta=0.1\) nm?
3. What changes if the wafer carries a film of acid out of the bath, and the film goes on etching until the wafer is lowered into a rinse tank?

## First estimate by scaling

The two edges differ because the wafer needs a finite time to cross the surface. At a typical speed \(v\) that time is of order \(D/v\), and the oxide etches at the rate \(R\) meanwhile. The difference in removal is therefore of order

\[
\Delta\sim\frac{RD}{v}.
\]

Setting this equal to \(\delta\) gives a characteristic speed, called \(a\):

\[
a=\frac{RD}{\delta}=\frac{0.040\times 300}{0.1}\ \text{mm/s}=120\ \text{mm/s}.
\]

The hold time does not appear, since both edges share it. The estimate cannot say whether the entry and exit delays add or cancel, and so it leaves the numerical factor open.

## Exact solution of the model

### Time in the bath

Let \(y\) be the height of a point above the bottom edge, measured along the vertical diameter. The top edge is at \(y=D\).

On the way down, the point at \(y\) reaches the liquid before the top edge does. The wafer must still travel a distance \(D-y\) before the top edge arrives, so the point's lead is \((D-y)/v_{\rm in}\).

On the way up, the top edge leaves first. The wafer must then rise by \(D-y\) before the point at \(y\) reaches the surface, which takes \((D-y)/v_{\rm out}\).

The point is thus wet before the top edge is, and stays wet after it. Both intervals lengthen its time in the bath:

\[
t(y)=t_{\rm h}+(D-y)\left(\frac1{v_{\rm in}}+\frac1{v_{\rm out}}\right).
\]

The removal is \(Rt(y)\), which falls linearly with height. With \(\Delta\) defined as bottom minus top,

\[
\Delta=R\,[t(0)-t(D)]
=RD\left(\frac1{v_{\rm in}}+\frac1{v_{\rm out}}\right).
\]

The hold time has cancelled. A longer dip removes more oxide everywhere and makes the relative difference smaller, but in this model it leaves the absolute difference unchanged.

For a slow lift with both speeds equal to 50 mm/s,

\[
\Delta=0.040\times300\times\frac{2}{50}\ \text{nm}=0.48\ \text{nm},
\]

which is almost five times the allowance.

### The permitted speeds

The requirement \(\Delta<\delta\) becomes, after division by \(RD\),

\[
\frac1{v_{\rm in}}+\frac1{v_{\rm out}}<\frac{\delta}{RD}=\frac1a.
\]

Equivalently, the two crossing times must add up to less than \(\delta/R=0.1/0.040=2.5\) s.

Both terms on the left are positive, so each must be smaller than \(1/a\). Each speed must therefore exceed \(a=120\) mm/s, however fast the other movement is. For a given entry speed above \(a\), moving \(1/v_{\rm in}\) to the right and taking reciprocals of two positive quantities gives

\[
v_{\rm out}>\frac{1}{1/a-1/v_{\rm in}}.
\]

An entry at 200 mm/s, for instance, requires an exit faster than

\[
\frac{1}{1/120-1/200}\ \text{mm/s}=300\ \text{mm/s}.
\]

At this boundary the crossing times are 1.5 s and 1.0 s, which use up the 2.5 s.

If the speeds are equal, the condition is \(2/v<1/a\), so

\[
v>2a=240\ \text{mm/s}=0.24\ \text{m/s}.
\]

Equal speeds make the least demand on the faster movement. To see this, let \(V\) be the larger of the two speeds. Neither reciprocal can then be smaller than \(1/V\), so their sum is at least \(2/V\). The condition can hold only if \(2/V<1/a\), that is, if \(V>2a\).

At the equal-speed limit each crossing takes \(300/240=1.25\) s. The top edge loses \(0.040\times120=4.80\) nm. The centre is wet for a further \(1.25\) s in all and loses 4.85 nm. The bottom edge is wet for a further 2.50 s and loses 4.90 nm. The allowance of 0.1 nm is thus about 2 % of the removal. It is less than one molecular layer, so it has to be read as a difference between averages over many surface sites.

### An acid film carried out of the bath

An oxide surface is wetted by the acid and carries a film of it upward. The assumption that etching stops at the surface then needs a means of enforcing it.

One such means is a rinse spray at a fixed height \(g\) above the bath, provided that it stops the etching at once. Every point then spends the same extra time \(g/v_{\rm out}\) under the film. The total removal rises, but \(\Delta\) keeps the value found above. This requires the exit speed to stay constant until the bottom edge has passed the spray.

Suppose instead that there is no spray. The film etches at the rate \(fR\), with the same \(f\) between 0 and 1 everywhere, until the wafer enters a rinse tank bottom first at speed \(v_{\rm r}\). The rinse water is assumed to stop the etching on contact. Let the top edge leave the bath at time \(t_1\), and let the bottom edge touch the rinse water at time \(t_2\). The point at \(y\) leaves the bath at \(t_1+(D-y)/v_{\rm out}\) and is rinsed at \(t_2+y/v_{\rm r}\). Its time under the film is the difference,

\[
t_{\rm f}(y)=t_2-t_1+\frac{y}{v_{\rm r}}-\frac{D-y}{v_{\rm out}}.
\]

Bottom minus top, this gives

\[
t_{\rm f}(0)-t_{\rm f}(D)=-\frac{D}{v_{\rm out}}-\frac{D}{v_{\rm r}}.
\]

The sign is negative because the top edge leaves the bath first and is rinsed last. Multiplying by \(fR\) and adding the difference built up in the bath,

\[
\Delta=RD\left[\frac1{v_{\rm in}}+\frac{1-f}{v_{\rm out}}-\frac{f}{v_{\rm r}}\right].
\]

For \(f=0\) the earlier result returns. For \(f=1\) the exit speed drops out, because leaving the bath no longer changes the etch rate:

\[
\Delta=RD\left(\frac1{v_{\rm in}}-\frac1{v_{\rm r}}\right).
\]

Etching now starts at the entry into the acid and ends at the entry into the rinse. Both movements run from bottom to top, so their delays cancel if \(v_{\rm r}=v_{\rm in}\).

A slow entry into the rinse reverses the sign, and the top edge loses more. To keep \(\Delta>-\delta\) with \(f=1\), the rinse speed must satisfy \(1/v_{\rm r}<1/v_{\rm in}+1/a\). For \(v_{\rm in}=240\) mm/s,

\[
v_{\rm r}>\frac{1}{1/240+1/120}\ \text{mm/s}=80\ \text{mm/s}.
\]

Since \(\Delta\) is linear in \(f\), its values for intermediate \(f\) lie between those for \(f=0\) and \(f=1\). If the magnitude of \(\Delta\) is below \(\delta\) in these two cases, it is below \(\delta\) for every uniform \(f\) between them.

### Can the film keep etching?

The film contains a limited amount of acid. Take \(v_{\rm in}=v_{\rm out}=v_{\rm r}=240\) mm/s, and let the bottom edge rise 20 mm clear of the bath before a transfer lasting 10 s. The top edge then stays under its film for

\[
\frac{320}{240}+10+\frac{300}{240}\ \text{s}=12.6\ \text{s}.
\]

At the full rate it loses a further 0.50 nm in this time.

Each SiO\(_2\) unit consumes six HF:

\[
\mathrm{SiO_2+6HF\rightarrow H_2SiF_6+2H_2O}.
\]

With the molar volume of the oxide \(V_{\rm m}=27.3\) cm\(^3\)/mol and a rough acid concentration \(c=0.28\) mol/L, the film thickness that contains the HF consumed is

\[
h_{\rm need}=\frac{6\,(0.50\ \text{nm})}{V_{\rm m}c}=0.39\ \mu\text{m}.
\]

The available thickness follows from drainage. Let \(h(z,t)\) be the film thickness at a distance \(z\) below the top edge. Slow viscous flow, with no slip at the wafer and no stress at the free surface, carries a volume \(\rho g_0h^3/(3\mu)\) downward per unit width and time. Here \(\rho\) is the density, \(\mu\) the viscosity and \(g_0\) the acceleration of gravity. Conservation of volume then requires

\[
\frac{\partial h}{\partial t}+\frac{\rho g_0}{\mu}h^2\frac{\partial h}{\partial z}=0.
\]

A solution that vanishes at the top edge is

\[
h=\sqrt{\frac{\mu z}{\rho g_0t}}.
\]

Indeed, \(\partial h/\partial t=-h/(2t)\), while \((\rho g_0/\mu)h^2=z/t\) and \(\partial h/\partial z=h/(2z)\), so the two terms cancel. The solution describes a film that has drained long enough to forget its initial thickness.

For water, with \(\mu=10^{-3}\) Pa s and \(\rho=1000\) kg/m\(^3\), an age of 12.6 s gives 2.8 µm at 1 mm below the top edge and 35 µm at 150 mm. Over most of the wafer the film holds far more HF than it uses, so the supply of acid allows \(f\) to be close to 1. Evaporation is neglected here. In dry or moving air it cools the wafer, which lowers the rate by a few percent. It also removes mainly water from the dilute acid, which matters where the film is thin. Suppose the HF stays in the film and the rate is proportional to concentration. An evaporation of 0.1 to 0.2 µm/s then raises the removal 1 mm below the top edge from about 0.48 nm to between 0.56 and 0.66 nm. Near the top edge \(f\) can therefore exceed 1, or the film can dry out, and the range \(0\le f\le1\) does not cover that case.

Near the top edge the supply is less ample. At 1 mm the consumption is about 14 % of what the drained film would hold. If the rate fell by that fraction for the whole film time, the removal there would change by about 0.07 nm. Without evaporation this is an upper bound, because the depletion builds up gradually. Exactly at the edge the drained film has no thickness, so the full rate cannot be kept up there. The film results for the top edge are therefore meant for points about 1 mm below it.

The rinse sets a further limit. Acid in a film of thickness \(h\) needs a time of order \(h^2/D_{\rm HF}\) to diffuse into the rinse water, where \(D_{\rm HF}\) is the diffusivity of HF. With a rough value of \(1.5\times10^{-9}\) m\(^2\)/s and \(h=35\) µm, this is 0.8 s, in which the full rate removes 0.03 nm. In still water the acid lingers at the wall. If the rate is proportional to the concentration there, the extra removal reaches about 0.11 nm after 10 s. The bottom edge touches the rinse 11.3 s after the top edge left the bath, when the drained film there is about 52 µm thick. Its extra removal is about 0.16 nm after 10 s and 0.43 nm after 60 s. At 1 mm below the top edge, where the film is thin, it is only about 0.01 nm and 0.03 nm. With a rate proportional to concentration, the cancellation at \(v_{\rm r}=v_{\rm in}\) therefore holds to within 0.1 nm only if the film is removed from the wall within about 5 s, for instance by stirring. If the rate falls faster than the concentration on dilution, the extra removal is smaller, so these figures depend on the rate law of the bath.

## Comparison of the estimate and the solution

The scaling estimate gave 120 mm/s, and the solution with prompt rinsing gives 240 mm/s for equal speeds. The dependence on \(R\), \(D\) and \(\delta\) agrees. The factor of two arises because there are two crossings and their delays add. The estimated speed keeps a definite meaning: it is the lower bound on either speed, approached when the other movement becomes very fast.

With a fully active film and a bottom-first rinse, the estimate can fail altogether. The two relevant delays then have opposite signs. If the rinse acts at once, the difference vanishes at any common speed of entry into acid and rinse.

## Effects outside the model

**Speed ramps.** Suppose the wafer starts from rest with its top edge at the surface and accelerates at \(A\) to the speed \(v\). It needs the time \(v/A\) to reach that speed and covers \(v^2/(2A)\) meanwhile. If this distance is shorter than \(D\), the crossing takes

\[
\frac vA+\frac{D-v^2/(2A)}{v}=\frac Dv+\frac{v}{2A}.
\]

Stopping with the top edge at the surface on the way down costs the same extra time. For \(v=240\) mm/s and \(A=2000\) mm/s\(^2\), each ramp adds 0.060 s, and the two together add 0.0048 nm to \(\Delta\). Lowering the top edge 14.4 mm below the surface gives room for the ramps and removes this contribution.

**Temperature.** If the rate follows \(R\propto e^{-E/kT}\), then \(\Delta R/R\approx E\,\Delta T/(kT^2)\) for a small temperature difference \(\Delta T\). With a rough activation energy \(E=0.30\) eV, \(T=298\) K and 0.1 K between top and bottom, the rate differs by 0.39 %. Over a removal of 4.80 nm this amounts to 0.019 nm.

**Depletion in still liquid.** The oxide consumes HF at the flux \(J=6R/V_{\rm m}\). An amount \(M\) per unit area, removed at the wall at one instant, leaves a concentration deficit \(M/\sqrt{\pi D_{\rm HF}s}\) at the wall after a time \(s\), where \(D_{\rm HF}\) is the diffusivity. Adding the contributions of a constant flux gives

\[
\int_0^t\frac{J\,ds}{\sqrt{\pi D_{\rm HF}s}}
=2J\sqrt{\frac{t}{\pi D_{\rm HF}}}.
\]

With a rough \(D_{\rm HF}=1.5\times10^{-9}\) m\(^2\)/s, the deficit after 120 s is 1.0 % of \(c\). Because it grows as \(\sqrt t\), its time average is two thirds of the final value. If the rate is proportional to concentration, the loss of removal is \(4.80\times\tfrac23\times0.010=0.032\) nm. This is the difference between an edge in still liquid and an edge constantly supplied with fresh acid.

If the last two effects both add to \(\Delta\), they leave \(0.1-0.019-0.032=0.049\) nm for the motion. With prompt rinsing, and with the hold time and these two contributions kept fixed, the equal-speed limit rises to

\[
v=\frac{2RD}{0.049\ \text{nm}}\approx490\ \text{mm/s}.
\]

At the same acceleration, the ramps then need about 60 mm of extra depth.

**The real process.** The parameters are rough typical values for thermal oxide on a 300 mm wafer in roughly 100:1 dilute HF near room temperature. The rate should be measured for the bath in use, since the characteristic speed \(a\) and the equal-speed limit \(2a\) are proportional to it. The assumption most clearly broken without a spray is that etching stops at the surface. At 240 mm/s for all movements, a fully active film changes the calculated difference from 0.1 nm to zero, while adding about 0.5 nm to the removal at the top edge. The zero assumes a rinse that stops the etching on contact. In still rinse water, the thicker film lower on the wafer can restore a difference of 0.1 nm or more. If the rate stays proportional to concentration, this difference grows with the time spent there. The limit of 240 mm/s therefore applies to a dip with prompt rinsing, a uniform bath and ramps kept clear of the crossings. If temperature and depletion are as large as estimated here and act in the same direction, the limit is about 490 mm/s.
